\section*{Edge-dislocation density of a GaN epilayer from its twist width}

\section{The problem}

A GaN epilayer grown along its $c$ axis is threaded by edge dislocations. Their lines run along $c$, and their Burgers vectors lie in the film plane with length $b=0.319$ nm, a rough typical value of the in-plane lattice parameter. The dislocations rotate parts of the crystal about $c$ by small angles $\theta$, the twist. The distribution of $\theta$ over the film is taken as Gaussian with a full width at half maximum (FWHM) of $\beta=300$ arcsec, from which instrumental and size broadening have already been removed.

(a) Estimate the number $D$ of dislocation lines per unit area, assuming that they are randomly distributed.

(b) How does the answer change if the dislocations are gathered in walls, or if the twist is computed from the elastic fields of independently placed dislocations?

Random positions alone do not fix a relation between $\beta$ and $D$. For part (a) the following closure is adopted: the mean difference between two independently drawn orientations equals the misorientation across a dislocation wall whose spacing is the mean spacing $D^{-1/2}$. This is the assumption that yields the Dunn--Kogh formula (also spelled Dunn--Koch) below.

\section{First estimate by scaling}

The twist is a pure number. If $b$ and the mean spacing $D^{-1/2}$ are the only lengths that matter, $\beta$ is a function of $b\sqrt D$. In linear elasticity rotations are proportional to $b$, so
\begin{equation}
\beta\sim b\sqrt D,\qquad D\sim\frac{\beta^2}{b^2}.
\end{equation}
One arcsecond is $\pi/(180\times3600)$ rad, hence $\beta=1.4544\times10^{-3}$ rad and $\beta^2=2.1154\times10^{-6}$. With $b^2=1.0176\times10^{-15}$ cm$^2$,
\begin{equation}
D\sim\frac{2.1154\times10^{-6}}{1.0176\times10^{-15}\ \mathrm{cm^2}}\approx2.1\times10^{9}\ \mathrm{cm^{-2}}.
\end{equation}
The numerical factor is still unknown. It enters $D$ as a square, so even a factor of two in the width matters.

\section{Solution within the closure}

\subsection{Rotation around one dislocation}

Take the line along $z$, parallel to $c$, and the Burgers vector along $x$. Let $r^2=x^2+y^2$, let $\phi$ be the polar angle, and let $\nu$ be Poisson's ratio. In isotropic plane strain the displacement is
\begin{align}
u_x&=\frac{b}{2\pi}\left[\arctan\frac yx+\frac{xy}{2(1-\nu)r^2}\right],\\
u_y&=-\frac{b}{2\pi}\left[\frac{(1-2\nu)\ln r^2}{4(1-\nu)}+\frac{x^2-y^2}{4(1-\nu)r^2}\right].
\end{align}
The arctangent, continued around the line, grows by $2\pi$ per circuit, so $u_x$ grows by $b$. All other terms return to their values. This is the required Burgers vector.

The two derivatives that enter the rotation are
\begin{align}
\partial_yu_x&=\frac{b}{2\pi}\left[\frac{x}{r^2}+\frac{x(x^2-y^2)}{2(1-\nu)r^4}\right],\\
\partial_xu_y&=-\frac{b}{2\pi}\left[\frac{(1-2\nu)x}{2(1-\nu)r^2}+\frac{xy^2}{(1-\nu)r^4}\right].
\end{align}
In $\partial_xu_y-\partial_yu_x$ a factor $-bx/[4\pi(1-\nu)r^2]$ can be taken out. What remains is
\begin{equation}
(1-2\nu)+\frac{2y^2}{r^2}+2(1-\nu)+\frac{x^2-y^2}{r^2}=4(1-\nu),
\end{equation}
because the two fractions add up to one. The rotation about $c$ is half the difference of the derivatives:
\begin{equation}
\omega=\tfrac12(\partial_xu_y-\partial_yu_x)=-\frac{b}{2\pi}\frac{x}{r^2}=-\frac{b\cos\phi}{2\pi r}.
\label{rot}
\end{equation}
Poisson's ratio has dropped out.

The field must also be in equilibrium. Its dilatation is
\begin{equation}
e=\partial_xu_x+\partial_yu_y=-\frac{b(1-2\nu)}{2\pi(1-\nu)}\frac{y}{r^2}.
\end{equation}
With the ratio of elastic constants $(\lambda+2\mu)/\mu=2(1-\nu)/(1-2\nu)$, the equilibrium conditions $(\lambda+2\mu)\partial_xe=2\mu\,\partial_y\omega$ and $(\lambda+2\mu)\partial_ye=-2\mu\,\partial_x\omega$ reduce to
\begin{equation}
\partial_x\frac{y}{r^2}=\partial_y\frac{x}{r^2},\qquad
\partial_y\frac{y}{r^2}=-\partial_x\frac{x}{r^2}.
\end{equation}
Both hold: the first pair equals $-2xy/r^4$, the second $(x^2-y^2)/r^4$. The traction on a circle around the line is proportional to $(-\sin2\phi,\cos2\phi)/r$, which integrates to zero, so no external line force is hidden in the core.

\subsection{Misorientation across a wall}

Place such dislocations at $x=0$, $y=nh$, with $n$ running over all integers. At a distance $|x|\gg h$ the sum over $n$ becomes an integral over $y'$ with density $1/h$:
\begin{equation}
\omega_{\rm wall}=-\frac{b}{2\pi h}\int_{-\infty}^{\infty}\frac{x\,dy'}{x^2+y'^2}
=-\frac{b}{2h}\,\mathrm{sgn}\,x .
\end{equation}
The integral is $\pi\,\mathrm{sgn}\,x$. The two sides are therefore rotated against each other by $b/h$. An explicit sum over 200\,001 sites, taken at $x=\pm3h$, gives $0.99998\,b/h$. The small deficit comes from cutting off the sum. For the infinite wall, on a line through a site, the jump is $(b/h)\coth(\pi|x|/h)$, which at three spacings differs from $b/h$ by about $10^{-8}$ in relative terms. The boundary is of tilt type, since its rotation axis lies in its own plane. That axis is $c$, however, and so the film shows the rotation as twist.

\subsection{From Gaussian width to density}

Let $\sigma$ be the standard deviation of $\theta$. Half maximum is reached at $\theta=\beta/2$:
\begin{equation}
e^{-(\beta/2)^2/(2\sigma^2)}=\tfrac12
\quad\Rightarrow\quad \beta^2=8\ln2\;\sigma^2 .
\label{fwhm}
\end{equation}
The difference $\delta=\theta_1-\theta_2$ of two independent orientations is Gaussian with variance $2\sigma^2$. Its mean magnitude is
\begin{equation}
\langle|\delta|\rangle=\frac{2}{\sqrt{4\pi}\,\sigma}\int_0^\infty\delta\,e^{-\delta^2/(4\sigma^2)}\,d\delta
=\frac{1}{\sqrt\pi\,\sigma}\,2\sigma^2=\frac{2\sigma}{\sqrt\pi}.
\label{mean}
\end{equation}
The closure sets this equal to $b/h$ with $h=D^{-1/2}$:
\begin{equation}
\frac{2\sigma}{\sqrt\pi}=b\sqrt D\quad\Rightarrow\quad\sigma^2=\frac{\pi}{4}b^2D .
\label{closure}
\end{equation}
Inserting this in (\ref{fwhm}) gives $\beta^2=8\ln2\,(\pi/4)\,b^2D$, that is
\begin{equation}
D=\frac{\beta^2}{2\pi\ln2\;b^2}\approx\frac{\beta^2}{4.36\,b^2}.
\label{dk}
\end{equation}
This is the Dunn--Kogh formula, with $\beta$ in radians. For the film,
\begin{equation}
D=\frac{2.1154\times10^{-6}}{4.3552\times1.0176\times10^{-15}\ \mathrm{cm^2}}
\approx4.8\times10^{8}\ \mathrm{cm^{-2}},
\end{equation}
or $4.8\times10^{12}$ m$^{-2}$. The mean spacing is 458 nm.

The intermediate quantities lead to the same value. The standard deviation is $6.176\times10^{-4}$ rad, the mean orientation difference is $6.969\times10^{-4}$ rad, and dividing the latter by $b=3.19\times10^{-8}$ cm and squaring returns $4.77\times10^8$ cm$^{-2}$.

\section{Comparison of the two estimates}

Scaling gave the right powers of $\beta$ and $b$ but a density 4.36 times too large relative to (\ref{dk}). The factor comes from what is meant by width. The closure equates $b\sqrt D$ with the mean orientation difference, $1.128\,\sigma$, whereas scaling equated it with the FWHM, $2.355\,\sigma$. The ratio of these is 2.087, and its square is $2\pi\ln2$.

The quadratic law also sets the sensitivity to the measured width. At fixed $b$, a FWHM of 290 arcsec gives $4.46\times10^8$ cm$^{-2}$ and one of 310 arcsec gives $5.10\times10^8$ cm$^{-2}$, a change of about 7 percent either way. If 300 arcsec were a standard deviation, the density would be larger by $8\ln2=5.545$ and would reach $2.65\times10^9$ cm$^{-2}$. A quoted broadening is thus of little use until its definition is known.

\section{Other arrangements of the dislocations}

\subsection{One family of walls}

Suppose that all dislocations lie in parallel walls a distance $L$ apart, with spacing $h$ inside each wall. One dislocation then occupies the area $Lh$, so $D=1/(Lh)$. As before, let the mean orientation difference equal $b/h$. From (\ref{fwhm}) and (\ref{mean}),
\begin{equation}
\frac bh=\frac{2}{\sqrt\pi}\,\frac{\beta}{\sqrt{8\ln2}}=\frac{\beta}{\sqrt{2\pi\ln2}}
\quad\Rightarrow\quad
D=\frac{\beta}{\sqrt{2\pi\ln2}\;b\,L}.
\end{equation}
The density is now linear in $\beta$. The misorientation $b/h$ was derived at distances large compared with $h$, so the walls should be farther apart than the dislocations within them, $L>h$. For $L=1000$ nm,
\begin{equation}
D=\frac{6.969\times10^{-4}}{(3.19\times10^{-8}\ \mathrm{cm})(1.00\times10^{-4}\ \mathrm{cm})}
\approx2.2\times10^{8}\ \mathrm{cm^{-2}}.
\end{equation}
At fixed $\beta$ the spacing within a wall is still $h=458$ nm, so the density is $h/L=0.46$ times that of (\ref{dk}): gathering the dislocations in one family of well-separated walls lowers the estimate. Two crossing families with the same $L$ and the same $b/h$, which enclose cells, hold twice as many dislocations, $4.4\times10^8$ cm$^{-2}$, and nearly undo the reduction. The numerical output below also lists $L=200$ nm, for which the formula returns $1.1\times10^9$ cm$^{-2}$. That value lies outside the range of the formula, because the walls would be closer together than the dislocations within them and the crystal between them would not be uniformly rotated. The two formulas agree when $L=h$. This shows how much geometry the closure contains: two crossing families with the same $L=h$ and the same $b/h$ would hold twice as many dislocations.

\subsection{Independent positions and elastic fields}

Now let the dislocations be placed independently, with both signs equally likely. At a given point, count those at distances between a core radius $r_0$ and an outer radius $R$, beyond which their fields are taken as screened. The mean rotation vanishes and the variances add:
\begin{equation}
\langle\omega^2\rangle=D\int_{r_0}^{R}\!\!\int_0^{2\pi}\frac{b^2\cos^2\phi}{4\pi^2r^2}\,r\,d\phi\,dr
=\frac{Db^2}{4\pi}\ln\frac{R}{r_0}.
\end{equation}
The logarithm means that density alone does not determine the twist. Equating this variance with (\ref{closure}) requires $\ln(R/r_0)=\pi^2$. For $r_0=b$ the closure thus has the variance of an independent array with $R=6.2$ $\mu$m.

Equal variance does not imply equal FWHM. To find the distribution itself, consider the average of $e^{it\omega}$. For independent dislocations, whose number in any region follows Poisson statistics, each area element $d^2r$ contributes a factor $1+D\,d^2r\,(e^{it\omega_1}-1)$, where $\omega_1$ is the rotation due to a dislocation there. The product over all elements is an exponential. The angular average of $\cos(z\cos\phi)$ is the Bessel function $J_0(z)$, and the sine part averages to zero, so
\begin{equation}
\langle e^{it\omega}\rangle=\exp\left\{-2\pi D\int_{r_0}^{R}\left[1-J_0\!\left(\frac{tb}{2\pi r}\right)\right]r\,dr\right\}.
\end{equation}
In a test with 150\,000 random arrays, $r_0=0.05\,D^{-1/2}$ and $R=3\,D^{-1/2}$, the sampled variance was 0.9955 of the formula. The average of $e^{it\omega}$ differed from the expression above by at most 0.0025 at $tb\sqrt D=0.7$, 1.5 and 2.5.

Numerical Fourier inversion with $r_0=b$ gives the FWHM. At the density found from (\ref{dk}) it is 137 arcsec for $R=1$ $\mu$m and 209 arcsec for $R=10$ $\mu$m. To reach 300 arcsec, the array needs $1.65\times10^9$ and $9.1\times10^8$ cm$^{-2}$ respectively, which is 3.5 and 1.9 times the Dunn--Kogh value.

The case $R=10$ $\mu$m is instructive: its variance is slightly above that of the closure, yet its peak is narrower. Part of the variance lies in tails produced close to single dislocations. By (\ref{rot}), one dislocation causes $|\omega|>w$ over the area
\begin{equation}
\int_0^{2\pi}\frac12\left(\frac{b\cos\phi}{2\pi w}\right)^2d\phi=\frac{b^2}{8\pi w^2}.
\end{equation}
For $w$ well above the peak width, but well below the rotations at the core, the fraction of the film beyond $w$ is therefore about $Db^2/(8\pi w^2)$. This falls far more slowly than a Gaussian. Independent positions and a Gaussian twist are thus not strictly compatible in this elastic model, and the Gaussian in part (a) is an assumption of its own.

\section{The model beside a real film}

A twist width of a few hundred arcseconds and a density between $10^8$ and $10^9$ cm$^{-2}$ are, roughly, ordinary for GaN on sapphire. The assumption most open to doubt is the arrangement, since dislocations in such layers can gather at low-angle boundaries. In the cases above, a single family of parallel walls 1000 nm apart lowered the density by a factor of 2.2, while the elastic fields of independently placed dislocations raised it by factors of 1.9 to 3.5. The value $4.8\times10^8$ cm$^{-2}$ is best read as an order of magnitude, and as a means of comparing films of similar structure. Mixed dislocations with in-plane component $b$ are included in the count, because in the bulk their screw part displaces the crystal along $c$ and causes no rotation about $c$. Near the free surface the screw field relaxes and does rotate the crystal about $c$. In an isotropic half-space a screw component $b_s$ gives a rotation of magnitude $b_s/(4\pi\sqrt{r^2+z^2})$ at depth $z$, which for $r>z$ decays as slowly as the edge rotation and is of similar size. It is neglected here, as is the surface relaxation of the edge field, and the neglect is not small. If all dislocations of the independent array were mixed, with $b_s=0.52$ nm and $R=10$ $\mu$m, adding this term would raise the FWHM at the Dunn--Kogh density from 209 arcsec to about 310 arcsec at a depth of 10 nm and about 245 arcsec at 3 $\mu$m. The factors 1.9 to 3.5 therefore refer to bulk edge fields alone, and a surface-sensitive scan of a film rich in mixed or screw dislocations would need smaller ones.

Three further effects concern the measurement.

\textit{Size.} A coherent region of width $L$ broadens a reflection of plane distance $d$ by $0.886\,d/L$, the FWHM of the diffraction pattern of a slit. For the $(10\bar10)$ planes, $d=0.2763$ nm, and with $L$ set to 458 nm for illustration this is 110 arcsec. Were 300 arcsec a raw width, subtraction in quadrature, which treats both profiles as Gaussian, would lower $D$ to $4.1\times10^8$ cm$^{-2}$.

\textit{Instrument.} Removing an instrumental width of 20 arcsec in the same way changes $D$ by less than half a percent.

\textit{Shear.} An in-plane rocking scan responds to $\omega-\varepsilon$, where $\varepsilon$ is the shear strain between the diffraction vector and the in-plane direction normal to it. For the field above, the shear strain has the amplitude $b|\cos\phi|/[4\pi(1-\nu)r]$ and varies as $\cos2(\alpha-\phi)$, where $\alpha$ is the angle of the diffraction vector, measured like $\phi$ from the Burgers vector. Averaged over three equally populated Burgers directions, the cross term with $\omega$ vanishes and the square is halved, so the variance is multiplied by
\begin{equation}
1+\frac{1}{8(1-\nu)^2}=1.255\qquad(\nu=0.3).
\end{equation}
At fixed measured variance and fixed $R/r_0$, the density inferred from the elastic variance falls by about 20 percent. At a fixed FWHM of 300 arcsec the density of the independent array falls by less, about 11 percent for $R=1$ $\mu$m and 15 percent for $R=10$ $\mu$m. This is smaller than the uncertainty due to the arrangement. The numerical output below lists the main values used for these three effects.

\section*{Computed values}
\begin{verbatim}
Burgers length b = 0.319 nm
twist FWHM = 300 arcsec = 1.4544e-03 rad
FWHM squared = 2.1154e-06 rad^2
b squared = 1.0176e-15 cm^2
constant 2 pi ln2 = 4.3552
Gaussian sigma = 6.1764e-04 rad = 127.4 arcsec
mean orientation difference = 6.9693e-04 rad
wall misorientation / (b/h), summed = 0.99998
density, Dunn-Kogh formula = 4.773e+08 cm^-2
density, numerical road = 4.773e+08 cm^-2
mean spacing D^(-1/2) = 458 nm
density for FWHM 290 arcsec = 4.460e+08 cm^-2
density for FWHM 310 arcsec = 5.097e+08 cm^-2
factor if 300 arcsec were sigma = 5.545
density if 300 arcsec were sigma = 2.65e+09 cm^-2
walls 200 nm apart: density = 1.09e+09 cm^-2
Monte Carlo variance / formula = 0.9955
largest characteristic-function error = 0.0025
ln(R/r0) matching Dunn-Kogh variance = 9.870
matching outer radius for r0 = b: 6.17 um
elastic random array, R = 1 um:
  FWHM at Dunn-Kogh density = 137 arcsec
  density giving 300 arcsec = 1.65e+09 cm^-2
  ratio to Dunn-Kogh density = 3.46
  FWHM shift on finer grid = -0.0000 percent
elastic random array, R = 10 um:
  FWHM at Dunn-Kogh density = 209 arcsec
  density giving 300 arcsec = 9.12e+08 cm^-2
  ratio to Dunn-Kogh density = 1.91
  FWHM shift on finer grid = 0.0000 percent
Poisson ratio = 0.30
variance factor from shear strain = 1.255
(10-10) plane distance = 0.2763 nm
size width for L = mean spacing = 110 arcsec
density after removing size width = 4.13e+08 cm^-2
instrument width = 20 arcsec
density after removing instrument = 4.752e+08 cm^-2
\end{verbatim}
